# Algebraic Saturation of Mean-Field Adsorption on Pairs of Vacant Sites: test program

```python
"""
Result under test: irreversible adsorption that needs two vacant neighbouring
sites and fills both, in a randomly mixed layer, obeys
    v = v0 / (1 + v0*x),     x = 2*s0*Phi/Ns,
so the vacant fraction v falls as 1/x, not exponentially.
v0: initial vacant fraction; s0: sticking probability on a vacant pair;
Phi: molecules that have struck unit area; Ns: sites per unit area.
Immobile products are simulated too: they jam below full coverage.
Example: O2 on a ruthenium electrode, rough typical parameters.
1 L (langmuir) = 1e-6 Torr s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

rng = np.random.default_rng(12345)


def vacancy_law(x, v0=1.0):
    return v0 / (1.0 + v0 * x)


def integrate(rate, end, start=1.0, max_step=np.inf):
    return solve_ivp(rate, (0.0, end), [start], method="LSODA", rtol=1e-10,
                     atol=1e-14, dense_output=True, max_step=max_step).sol


# ---------- example inputs ----------
gas_T = 300.0               # K
surface_T = 600.0           # K
pressure_torr = 1e-6        # Torr
molar_mass = 31.998         # g/mol, O2
s0 = 0.5                    # rough initial sticking probability
site_density = 8e14         # cm^-2, rough
attempt_frequency = 1e13    # s^-1, rough
hop_barrier = 0.6           # eV, rough
desorption_energy = 3.0     # eV, rough
barrier_rise = 0.1          # eV between empty and full layer, rough

# ---------- impingement flux ----------
mass = molar_mass * 1e-3 / const.N_A
kT_gas = const.k * gas_T
pressure = pressure_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * kT_gas) * 1e-4   # cm^-2 s^-1
thermal_speed = np.sqrt(kT_gas / mass)
# one-sided Maxwell average, speed in units of thermal_speed
mean_inward = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                   0, 12)[0] * thermal_speed
flux_from_average = pressure / kT_gas * mean_inward * 1e-4
assert abs(flux_from_average / flux - 1) < 1e-8

uptake_rate = 2 * s0 * flux / site_density            # s^-1, clean surface
x_per_langmuir = uptake_rate / (pressure_torr / 1e-6)

# ---------- only the integrated exposure matters ----------
def pressure_shape(t):
    return 1 + 0.8 * np.sin(0.7 * t)


v_start = 0.8
pulse_solution = integrate(
    lambda t, v: -uptake_rate * pressure_shape(t) * v**2, 60.0, v_start, 0.5)
for t_end in (5.0, 23.0, 60.0):
    dose = quad(pressure_shape, 0, t_end, limit=200)[0] * pressure_torr / 1e-6
    assert abs(pulse_solution(t_end)[0]
               / vacancy_law(x_per_langmuir * dose, v_start) - 1) < 1e-6


# ---------- lattice simulations ----------
def deposit(neighbours, marks, mobile):
    """Vacant fractions at the marks in x, and the final lattice (s0 = 1)."""
    n, z = neighbours.shape
    vacant = np.ones(n, dtype=bool)
    done, history = 0, []
    for mark in marks:
        count = int(round(mark * n / 2)) - done
        first = rng.integers(n, size=count)
        second = neighbours[first, rng.integers(z, size=count)]
        for i, j in zip(first.tolist(), second.tolist()):
            if mobile:
                vacant = rng.permutation(vacant)
            if vacant[i] and vacant[j]:
                vacant[i] = vacant[j] = False
        done += count
        history.append(vacant.mean())
    return np.array(history), vacant


def ring(n):
    i = np.arange(n)
    return np.stack([(i + 1) % n, (i - 1) % n], axis=1)


def square(side):
    grid = np.arange(side * side).reshape(side, side)
    return np.stack([np.roll(grid, s, axis=a).ravel()
                     for a in (0, 1) for s in (1, -1)], axis=1)


mixed_marks = np.array([1.0, 4.0, 16.0])
mixed_sites, mixed_runs = 1024, 20
runs = np.array([deposit(square(32), mixed_marks, True)[0]
                 for _ in range(mixed_runs)])
mixed_mean = runs.mean(axis=0)
mixed_error = runs.std(axis=0, ddof=1) / np.sqrt(mixed_runs)
# five standard errors plus the one-site finite-size resolution
assert np.all(np.abs(mixed_mean - vacancy_law(mixed_marks))
              < 5 * mixed_error + 1 / mixed_sites)

chain_marks = np.array([1.0, 4.0, 40.0])
chain_v, chain_final = deposit(ring(40000), chain_marks, False)
chain_formula = np.exp(-2 * (1 - np.exp(-chain_marks / 2)))
# sampling scatter for 40000 sites is near 0.0015
assert np.all(np.abs(chain_v - chain_formula) < 0.007)
assert not np.any(chain_final & np.roll(chain_final, 1))

square_neighbours = square(160)
square_v, square_final = deposit(square_neighbours, [70.0], False)
assert not np.any(square_final[:, None] & square_final[square_neighbours])
assert square_v[0] > 3 * vacancy_law(70.0)

# one-site adsorption: every arrival fills its site if that site is vacant
one_site_n = 400000
for x in (1.0, 3.0, 5.0):
    hits = rng.integers(one_site_n, size=int(x * one_site_n))
    left = 1 - np.unique(hits).size / one_site_n
    assert abs(left - np.exp(-x)) < 5 * np.sqrt(np.exp(-x) / one_site_n)

# ---------- barrier that rises with coverage ----------
# assumes that molecules reach the surface temperature before dissociating,
# so sticking falls by a Boltzmann factor at that temperature
kT_surface = const.k * surface_T / const.e            # eV
strength = barrier_rise / kT_surface
full_layer_factor = np.exp(-strength)
slowed = integrate(lambda x, v: -v**2 * np.exp(-strength * (1 - v)), 1e6)
assert abs(slowed(1e6)[0] * 1e6 * full_layer_factor - 1) < 1e-3
x99_slowed = quad(lambda v: np.exp(strength * (1 - v)) / v**2, 0.01, 1,
                  limit=200)[0]
assert abs(slowed(x99_slowed)[0] / 0.01 - 1) < 1e-5

# ---------- weak desorption: floor and final exponential ----------
r_test = 1e-4
floor_test = np.sqrt(r_test) / (1 + np.sqrt(r_test))
reversible = integrate(lambda x, v: -v**2 + r_test * (1 - v)**2, 2000.0)
assert abs(reversible(10.0)[0] / vacancy_law(10.0) - 1) < 0.02
assert abs(reversible(2000.0)[0] / floor_test - 1) < 1e-6
late_rate = np.log((reversible(300.0)[0] - floor_test)
                   / (reversible(350.0)[0] - floor_test)) / 50
# remaining nonlinearity at x = 300 is below one percent
assert abs(late_rate / (2 * np.sqrt(r_test)) - 1) < 0.01

hop_rate = attempt_frequency * np.exp(-hop_barrier / kT_surface)
desorption_rate = attempt_frequency * np.exp(-desorption_energy / kT_surface)
r_example = desorption_rate / uptake_rate
floor_example = np.sqrt(r_example) / (1 + np.sqrt(r_example))

# ---------- printed numbers ----------
print(f"gas temperature: {gas_T:.0f} K")
print(f"surface temperature: {surface_T:.0f} K")
print(f"O2 pressure: {pressure_torr:.1e} Torr")
print(f"O2 molar mass: {molar_mass:.3f} g/mol")
print(f"initial sticking probability s0 (rough): {s0:.2f}")
print(f"site density Ns (rough): {site_density:.1e} cm^-2")
print(f"O2 flux: {flux:.3e} cm^-2 s^-1")
print(f"clean-surface uptake rate: {uptake_rate:.4f} s^-1")
print(f"x per langmuir: {x_per_langmuir:.4f} L^-1")
print("coverage | x pair | pair, L | pair, s | one-site, L")
for theta in (0.5, 0.9, 0.99, 0.999):
    x_need = theta / (1 - theta)
    assert abs(vacancy_law(x_need) - (1 - theta)) < 1e-12
    dose = x_need / x_per_langmuir
    seconds = x_need / uptake_rate
    one_site = -np.log(1 - theta) / x_per_langmuir
    print(f"{theta:.3f} | {x_need:.2f} | {dose:.2f} | {seconds:.2f}"
          f" | {one_site:.2f}")
print("exposure, L | vacant, pair | vacant, one-site")
for dose in (1, 10, 100, 1000):
    x = x_per_langmuir * dose
    print(f"{dose} | {vacancy_law(x):.5f} | {np.exp(-x):.3e}")
print(f"mixed lattice: {mixed_sites} sites, {mixed_runs} runs")
print("x | mixed simulation | standard error | formula")
for x, v, err in zip(mixed_marks, mixed_mean, mixed_error):
    print(f"{x:.0f} | {v:.4f} | {err:.4f} | {vacancy_law(x):.4f}")
print("x | immobile chain simulation | chain formula")
for x, v, f in zip(chain_marks, chain_v, chain_formula):
    print(f"{x:.0f} | {v:.4f} | {f:.4f}")
print(f"immobile square lattice, jammed vacancy in one run: {square_v[0]:.4f}")
print(f"kT at surface: {kT_surface:.5f} eV")
print(f"barrier rise to full layer (rough): {barrier_rise:.2f} eV")
print(f"sticking factor at full layer: {full_layer_factor:.4f}")
print(f"99% exposure with barrier rise: {x99_slowed/x_per_langmuir:.0f} L")
print(f"ratio to constant-s0 exposure: {x99_slowed/99:.2f}")
print(f"attempt frequency (rough): {attempt_frequency:.1e} s^-1")
print(f"hop barrier (rough): {hop_barrier:.2f} eV")
print(f"hop rate: {hop_rate:.2e} s^-1")
print(f"hop rate / uptake rate: {hop_rate/uptake_rate:.2e}")
print(f"desorption energy (rough): {desorption_energy:.2f} eV")
print(f"desorption rate constant: {desorption_rate:.2e} s^-1")
print(f"desorption ratio r: {r_example:.2e}")
print(f"vacancy floor from desorption: {floor_example:.2e}")
print(f"exposure where floor matters, 1/sqrt(r): "
      f"{1/np.sqrt(r_example)/x_per_langmuir:.2e} L")
print("PASS")
```

Output:

```
gas temperature: 300 K
surface temperature: 600 K
O2 pressure: 1.0e-06 Torr
O2 molar mass: 31.998 g/mol
initial sticking probability s0 (rough): 0.50
site density Ns (rough): 8.0e+14 cm^-2
O2 flux: 3.585e+14 cm^-2 s^-1
clean-surface uptake rate: 0.4482 s^-1
x per langmuir: 0.4482 L^-1
coverage | x pair | pair, L | pair, s | one-site, L
0.500 | 1.00 | 2.23 | 2.23 | 1.55
0.900 | 9.00 | 20.08 | 20.08 | 5.14
0.990 | 99.00 | 220.90 | 220.90 | 10.28
0.999 | 999.00 | 2229.11 | 2229.11 | 15.41
exposure, L | vacant, pair | vacant, one-site
1 | 0.69053 | 6.388e-01
10 | 0.18243 | 1.132e-02
100 | 0.02183 | 3.440e-20
1000 | 0.00223 | 2.322e-195
mixed lattice: 1024 sites, 20 runs
x | mixed simulation | standard error | formula
1 | 0.5016 | 0.0024 | 0.5000
4 | 0.1957 | 0.0020 | 0.2000
16 | 0.0588 | 0.0012 | 0.0588
x | immobile chain simulation | chain formula
1 | 0.4551 | 0.4552
4 | 0.1788 | 0.1774
40 | 0.1358 | 0.1353
immobile square lattice, jammed vacancy in one run: 0.0954
kT at surface: 0.05170 eV
barrier rise to full layer (rough): 0.10 eV
sticking factor at full layer: 0.1446
99% exposure with barrier rise: 1412 L
ratio to constant-s0 exposure: 6.39
attempt frequency (rough): 1.0e+13 s^-1
hop barrier (rough): 0.60 eV
hop rate: 9.12e+07 s^-1
hop rate / uptake rate: 2.04e+08
desorption energy (rough): 3.00 eV
desorption rate constant: 6.33e-13 s^-1
desorption ratio r: 1.41e-12
vacancy floor from desorption: 1.19e-06
exposure where floor matters, 1/sqrt(r): 1.88e+06 L
PASS
```
